# Free-Electron Optical Response of Silicon's Six Valleys: test program

```python
"""
Result under test: six equally filled ellipsoidal valleys of silicon give an
isotropic free-electron response with
    1/m_opt = (1/m_l + 2/m_t)/3,
    sigma(w) = N e^2 tau / (m_opt m0 (1 - i w tau)).
m_l, m_t: masses along and across a valley axis, in units of m0.
N: total electron density; tau: collision time; w: angular frequency.
Time factor exp(-i w t).  The index change follows from
    epsilon = n0^2 + i sigma/(epsilon0 w).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit
from scipy.spatial.transform import Rotation

e, m0, hbar = const.e, const.m_e, const.hbar
kB, c, eps0 = const.k, const.c, const.epsilon_0

# Inputs of the example
m_l, m_t = 0.916, 0.19
N = 1e24                    # m^-3
wavelength = 1550e-9        # m
n0 = 3.48                   # rough background index
mobility = 270e-4           # m^2/Vs, rough
T = 300.0                   # K
alpha = 0.5                 # 1/eV, rough nonparabolicity
splitting = 0.010           # eV, chosen valley splitting
direct_gap = 4.0            # eV, rough vertical gap near the valleys
rough_absorption = 1000.0   # 1/m, rough measured size

# Derived formulas
inv_opt = (1 / m_l + 2 / m_t) / 3
m_opt = 1 / inv_opt
m_mean = (m_l + 2 * m_t) / 3
m_dos = (m_l * m_t**2) ** (1 / 3)
w = 2 * np.pi * c / wavelength
tau = mobility * m_opt * m0 / e
delta_n = -N * e**2 / (2 * n0 * eps0 * m_opt * m0 * w**2)
length_pi = wavelength / (2 * abs(delta_n))
assert round(m_opt, 2) == 0.26

# Test: explicit sum over six valleys in an arbitrarily turned crystal
turn = Rotation.from_euler("xyz", [0.4, 1.1, -0.7]).as_matrix()
axes = [s * turn[:, i] for i in range(3) for s in (1, -1)]


def valley_tensor(axis, along, across):
    return across * np.eye(3) + (along - across) * np.outer(axis, axis)


mean_tensor = sum(valley_tensor(a, 1 / m_l, 1 / m_t) for a in axes) / 6
assert np.allclose(mean_tensor, inv_opt * np.eye(3), atol=1e-12)

# Test: unequal collision times keep isotropy but change the static mass


def response(freq, mass, time):
    return time / mass / (1 - 1j * freq * time)


def mean_response(freq, time_l, time_t):
    along = response(freq, m_l, time_l)
    across = response(freq, m_t, time_t)
    return sum(valley_tensor(a, along, across) for a in axes) / 6


optical = mean_response(w, tau / 2, tau)
static = mean_response(0.0, tau / 2, tau)
assert np.allclose(optical, optical[0, 0] * np.eye(3),
                   atol=1e-10 * abs(optical[0, 0]))
assert abs(w * optical[0, 0].imag / inv_opt - 1) < 2e-3
assert abs(static[0, 0].real / (tau * inv_opt) - 1) > 0.02

# Test: driven motion in each valley, velocity from the slope of the energy.
# Units here: charge, m0, hbar and collision time equal one.
drive = 2.0
direction = np.array([1.0, 2.0, -0.5])
direction /= np.linalg.norm(direction)
period = 2 * np.pi / drive
times = 25 + period * np.arange(200) / 200


def energy(k, axis, centre):
    q = k - centre[:, None]
    q_along = axis @ q
    q_across2 = np.sum(q**2, axis=0) - q_along**2
    return q_along**2 / (2 * m_l) + q_across2 / (2 * m_t)


def valley_current(axis):
    centre = 3.0 * axis

    def motion(t, k):
        return -direction * np.cos(drive * t) - (k - centre)

    path = solve_ivp(motion, (0, times[-1]), centre, t_eval=times,
                     rtol=1e-9, atol=1e-11).y
    step = 1e-3
    velocity = []
    for i in range(3):
        shift = np.zeros((3, 1))
        shift[i] = step
        velocity.append((energy(path + shift, axis, centre)
                         - energy(path - shift, axis, centre)) / (2 * step))
    return -np.array(velocity)


currents = [valley_current(a) for a in axes]
total = sum(currents) / 6
in_phase = 2 * np.mean(total * np.cos(drive * times), axis=1)
out_phase = 2 * np.mean(total * np.sin(drive * times), axis=1)
drude = inv_opt / (1 - 1j * drive)
assert np.allclose(in_phase, drude.real * direction, atol=1e-5)
assert np.allclose(out_phase, drude.imag * direction, atol=1e-5)
one = 2 * np.mean(currents[0] * np.sin(drive * times), axis=1)
assert np.linalg.norm(np.cross(one, direction)) > 0.05 * np.linalg.norm(one)

# Fermi level; energies x in units of kT, a = alpha kT


def integral(g):
    return quad(lambda y: 2 * y * g(y * y), 0, 8,
                epsabs=0, epsrel=1e-10, limit=200)[0]


def states(x, a):
    return np.sqrt(x * (1 + a * x)) * (1 + 2 * a * x)


def occupied(eta, a):
    return integral(lambda x: states(x, a) * expit(eta - x))


def fermi_level(temp, a):
    scale = 2 * (m_dos * m0 * kB * temp / (2 * np.pi * hbar**2)) ** 1.5
    factor = 6 * scale * 2 / np.sqrt(np.pi)
    return brentq(lambda h: factor * occupied(h, a) / N - 1, -15, 15)


eta = fermi_level(T, 0.0)

# Test: three-dimensional sums over k for density and response


def valley_sums(masses, level):
    q = [np.linspace(-9.5, 9.5, 81) * np.sqrt(m) for m in masses]
    cell = np.prod([g[1] - g[0] for g in q])
    grid = np.meshgrid(*q, indexing="ij", sparse=True)
    x = sum(g**2 / (2 * m) for g, m in zip(grid, masses))
    f = expit(level - x)
    slope = f * (1 - f)
    v = [g / m for g, m in zip(grid, masses)]
    tensor = np.array([[np.sum(v[i] * v[j] * slope) for j in range(3)]
                       for i in range(3)])
    return np.sum(f) * cell, tensor * cell


mass_sets = [(m_l, m_t, m_t), (m_t, m_l, m_t), (m_t, m_t, m_l)]
for level in (eta, 5.0):
    sums = [valley_sums(m, level) for m in mass_sets]
    number = sum(s[0] for s in sums)
    grid_tensor = sum(s[1] for s in sums) / number
    assert np.allclose(grid_tensor, inv_opt * np.eye(3), atol=1e-6)
    if level == eta:
        k_unit = np.sqrt(m0 * kB * T) / hbar
        grid_density = 2 * number * 2 * k_unit**3 / (2 * np.pi) ** 3
        assert abs(grid_density / N - 1) < 1e-6
        grid_inverse_mass = np.trace(grid_tensor) / 3

# Test: index change from the full complex square root
sigma = N * e**2 / m0 * grid_inverse_mass * tau / (1 - 1j * w * tau)
full_delta_n = np.sqrt(n0**2 + 1j * sigma / (eps0 * w)).real - n0
assert abs(full_delta_n / delta_n - 1) < 2e-3

# Unequal filling: the z pair is lowered by the splitting
kT_eV = kB * T / e
z_fraction = 1 / (1 + 2 * np.exp(-splitting / kT_eV))
inv_z = z_fraction / m_l + (1 - z_fraction) / m_t
inv_x = z_fraction / m_t + (1 - z_fraction) * (1 / m_l + 1 / m_t) / 2
levels = [eta, eta, eta + splitting / kT_eV]
sums = [valley_sums(m, h) for m, h in zip(mass_sets, levels)]
split_tensor = sum(s[1] for s in sums) / sum(s[0] for s in sums)
# The formula uses Boltzmann filling; the sum uses Fermi filling.
assert abs(split_tensor[2, 2] / inv_z - 1) < 0.01
assert abs(split_tensor[0, 0] / inv_x - 1) < 0.01
assert inv_x / inv_z > 1.05

# Nonparabolic bands: inverse mass relative to the parabolic value


def mass_factor(level, a):
    def g(x):
        return x * (1 + a * x)

    def from_velocity(x):
        f = expit(level - x)
        return 2 / 3 * g(x) ** 1.5 / (1 + 2 * a * x) * f * (1 - f)

    def from_curvature(x):
        s = 1 + 2 * a * x
        bend = 1 / s - 4 * a * g(x) / (3 * s**3)
        return bend * states(x, a) * expit(level - x)

    norm = occupied(level, a)
    first = integral(from_velocity) / norm
    second = integral(from_curvature) / norm
    assert abs(first - second) < 1e-7
    return first


assert abs((1 - mass_factor(-12.0, 1e-4)) / 5e-4 - 1) < 0.01
factors = {}
for temp in (300.0, 360.0):
    a = alpha * kB * temp / e
    factors[temp] = mass_factor(fermi_level(temp, a), a)

# Rough measures for some other neglected effects.  The extinction index at
# one wavelength does not give the index change from the same transitions.
photon = hbar * w / e
collision = 1 / (w * tau) ** 2
bound_share = photon**2 / (direct_gap**2 - photon**2)
kappa = rough_absorption * wavelength / (4 * np.pi)

print(f"Longitudinal mass: {m_l:.3f} m0")
print(f"Transverse mass: {m_t:.3f} m0")
print(f"Inverse longitudinal mass: {1/m_l:.4f} /m0")
print(f"Inverse transverse mass: {1/m_t:.4f} /m0")
print(f"Mean inverse mass: {inv_opt:.4f} /m0")
print(f"Optical mass: {m_opt:.4f} m0")
print(f"Optical mass: {m_opt*m0:.4e} kg")
print(f"Arithmetic mean mass: {m_mean:.4f} m0")
print(f"One-valley density-of-states mass: {m_dos:.4f} m0")
print(f"Inverse mass from k-space sum: {grid_inverse_mass:.4f} /m0")
print(f"Electron density: {N*1e-6:.1e} cm^-3")
print(f"Wavelength: {wavelength*1e9:.0f} nm")
print(f"Background index (rough): {n0:.2f}")
print(f"Temperature: {T:.0f} K")
print(f"Mobility (rough): {mobility*1e4:.0f} cm2/Vs")
print(f"Angular frequency: {w:.4e} rad/s")
print(f"Collision time from mobility: {tau*1e15:.1f} fs")
print(f"w tau: {w*tau:.1f}")
print(f"Index change: {delta_n:.3e}")
print(f"Index change, full square root: {full_delta_n:.3e}")
print(f"Length for phase pi: {length_pi*1e3:.3f} mm")
print(f"Thermal energy: {kT_eV*1e3:.2f} meV")
print(f"Fermi level from band edge: {eta*kT_eV*1e3:.1f} meV")
print(f"Occupation at band edge: {100*expit(eta):.2f} %")
print(f"Nonparabolicity (rough): {alpha:.2f} /eV")
print(f"First-order inverse-mass change: {-500*alpha*kT_eV:.1f} %")
for temp, factor in factors.items():
    print(f"Single-alpha model, inverse-mass change at {temp:.0f} K: {100*(factor-1):.1f} %")
    print(f"Single-alpha model, optical mass at {temp:.0f} K: {m_opt/factor:.4f} m0")
print(f"Collision correction 1/(w tau)^2: {100*collision:.3f} %")
print(f"Same, frequency-independent tau ten times shorter: {10000*collision:.1f} %")
print(f"Chosen valley splitting: {splitting*1e3:.0f} meV")
print(f"Fraction in lowered z pair: {z_fraction:.3f}")
print(f"Split valleys, mass along z: {1/inv_z:.4f} m0")
print(f"Split valleys, mass along x: {1/inv_x:.4f} m0")
print(f"Response along x over z: {inv_x/inv_z:.3f}")
print(f"Photon energy: {photon:.3f} eV")
print(f"Photon energy over kT: {photon/kT_eV:.1f}")
print(f"Vertical gap (rough): {direct_gap:.1f} eV")
print(f"Valence-band over free response, equal strengths: {100*bound_share:.1f} %")
print(f"Absorption (rough): {rough_absorption/100:.0f} /cm")
print(f"Extinction index from it: {kappa:.1e}")
print(f"Extinction over index change: {100*kappa/abs(delta_n):.0f} %")
print("verified")
```

Printed output:

```
Longitudinal mass: 0.916 m0
Transverse mass: 0.190 m0
Inverse longitudinal mass: 1.0917 /m0
Inverse transverse mass: 5.2632 /m0
Mean inverse mass: 3.8727 /m0
Optical mass: 0.2582 m0
Optical mass: 2.3522e-31 kg
Arithmetic mean mass: 0.4320 m0
One-valley density-of-states mass: 0.3210 m0
Inverse mass from k-space sum: 3.8727 /m0
Electron density: 1.0e+18 cm^-3
Wavelength: 1550 nm
Background index (rough): 3.48
Temperature: 300 K
Mobility (rough): 270 cm2/Vs
Angular frequency: 1.2153e+15 rad/s
Collision time from mobility: 39.6 fs
w tau: 48.2
Index change: -1.199e-03
Index change, full square root: -1.199e-03
Length for phase pi: 0.646 mm
Thermal energy: 25.85 meV
Fermi level from band edge: -85.2 meV
Occupation at band edge: 3.57 %
Nonparabolicity (rough): 0.50 /eV
First-order inverse-mass change: -6.5 %
Single-alpha model, inverse-mass change at 300 K: -6.1 %
Single-alpha model, optical mass at 300 K: 0.2749 m0
Single-alpha model, inverse-mass change at 360 K: -7.2 %
Single-alpha model, optical mass at 360 K: 0.2782 m0
Collision correction 1/(w tau)^2: 0.043 %
Same, frequency-independent tau ten times shorter: 4.3 %
Chosen valley splitting: 10 meV
Fraction in lowered z pair: 0.424
Split valleys, mass along z: 0.2862 m0
Split valleys, mass along x: 0.2462 m0
Response along x over z: 1.162
Photon energy: 0.800 eV
Photon energy over kT: 30.9
Vertical gap (rough): 4.0 eV
Valence-band over free response, equal strengths: 4.2 %
Absorption (rough): 10 /cm
Extinction index from it: 1.2e-04
Extinction over index change: 10 %
verified
```
